## Relaxed strain energy of a coherent cubic film

### What symmetry fixes

A cubic film is strained by the same amount \(e\) in every direction of its plane, and its other strains are free. In linear elasticity the energy density is quadratic in strain and has the dimension of a stiffness, so the relaxed energy per film volume must be

\[
W(\mathbf n)=e^2M(\mathbf n), \tag{1}
\]

where \(\mathbf n\) is the unit film normal and \(M\) is a modulus. Cubic symmetry makes \(M\) even in each \(n_i\) and unchanged when the \(n_i\) are permuted. Since \(\sum_i n_i^2=1\), the orientation can enter only through

\[
p=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2,\qquad q=n_1^2n_2^2n_3^2. \tag{2}
\]

Symmetry gives one more fact. A cubic crystal answers a uniform dilation \(e\mathbf I\) with an isotropic stress \(eK\mathbf I\). If the film strain is written as this dilation plus a correction that restores freedom along \(\mathbf n\), the dilation drives the correction along \(\mathbf n\) alone, with strength \(eK\). The energy recovered by relaxation is then quadratic in \(eK\mathbf n\).

### Assumptions and admissible strains

The film is homogeneous, laterally infinite and coherent with a thick substrate. Its top face is free, and surface stress and dislocations are left out. The strain is measured from the film's own free lattice, \(e=(a_{\rm sub}-a_{\rm film})/a_{\rm film}\), so a film with the larger lattice parameter has \(e<0\). Components refer to the cubic axes and repeated indices are summed. Engineering units are used, since atomic units are unnatural here.

The condition on the strain \(\boldsymbol\varepsilon\) is that \(\boldsymbol\delta=\boldsymbol\varepsilon-e\mathbf I\) has no in-plane components. Define \(\mathbf a=2\boldsymbol\delta\mathbf n-\mathbf n(\mathbf n\cdot\boldsymbol\delta\mathbf n)\). Then \(\mathbf a\cdot\mathbf n=\mathbf n\cdot\boldsymbol\delta\mathbf n\), and \(\mathbf a\cdot\mathbf t=2\,\mathbf t\cdot\boldsymbol\delta\mathbf n\) for \(\mathbf t\perp\mathbf n\). These are the components needed for

\[
\boldsymbol\varepsilon=e\mathbf I+\tfrac12(\mathbf a\otimes\mathbf n+\mathbf n\otimes\mathbf a). \tag{3}
\]

Every admissible uniform strain is thus labelled by one free vector. The matching displacement is \(\mathbf u=e\mathbf x+\mathbf a(\mathbf n\cdot\mathbf x)\), which on the interface \(\mathbf n\cdot\mathbf x=0\) reduces to the prescribed stretch.

### Minimization

With \(H=C_{11}-C_{12}-2C_{44}\), the cubic stiffness is

\[
C_{ijkl}=C_{12}\delta_{ij}\delta_{kl}+C_{44}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})+H\sum_m\delta_{im}\delta_{jm}\delta_{km}\delta_{lm}. \tag{4}
\]

Setting \(k=l\) and summing gives \(C_{ijkk}=(3C_{12}+2C_{44}+H)\delta_{ij}=K\delta_{ij}\), with \(K=C_{11}+2C_{12}\). Insert (3) into \(W=\frac12\varepsilon_{ij}C_{ijkl}\varepsilon_{kl}\). The dilation term is \(3Ke^2\), the two cross terms are each \(eK\,\mathbf a\cdot\mathbf n\), and the last term contains the Christoffel matrix (without division by density):

\[
W(\mathbf a)=\tfrac12\left[3Ke^2+2eK\,\mathbf a\cdot\mathbf n+\mathbf a\cdot\mathbf G\mathbf a\right],\qquad G_{ik}=C_{ijkl}n_jn_l. \tag{5}
\]

A unique minimum requires \(\mathbf G\) to be positive definite. For any strain, (4) gives

\[
2W=\tfrac K3(\mathrm{tr}\,\boldsymbol\varepsilon)^2+(C_{11}-C_{12})\sum_i\left(\varepsilon_{ii}-\tfrac13\mathrm{tr}\,\boldsymbol\varepsilon\right)^2+4C_{44}\sum_{i<j}\varepsilon_{ij}^2, \tag{6}
\]

with no sum implied in \(\varepsilon_{ii}\). The crystal is stable if \(K\), \(C_{11}-C_{12}\) and \(C_{44}\) are positive, as assumed from here on. The quantity \(\mathbf a\cdot\mathbf G\mathbf a\) is twice the energy of the strain \(\frac12(\mathbf a\otimes\mathbf n+\mathbf n\otimes\mathbf a)\). The squared components of that strain sum to \(\frac12[a^2+(\mathbf a\cdot\mathbf n)^2]\), which is positive for \(\mathbf a\ne0\). Hence \(\mathbf G\) is positive definite.

Now put \(\mathbf a=-eK\mathbf G^{-1}\mathbf n+\mathbf d\) in (5). The terms linear in \(\mathbf d\) cancel, leaving \(\frac12[3Ke^2-e^2K^2\,\mathbf n\cdot\mathbf G^{-1}\mathbf n+\mathbf d\cdot\mathbf G\mathbf d]\). The unique minimum is at \(\mathbf d=0\):

\[
\boxed{W(\mathbf n)=\tfrac12e^2K\left(3-K\,\mathbf n\cdot\mathbf G^{-1}\mathbf n\right)},\qquad \mathbf a=-eK\mathbf G^{-1}\mathbf n. \tag{7}
\]

The stress is \(\sigma_{ij}=eK\delta_{ij}+C_{ijkl}a_kn_l\), so \(\boldsymbol\sigma\mathbf n=eK\mathbf n+\mathbf G\mathbf a=0\). Minimization and a traction-free surface are the same condition. Since \(\sigma_{ij}a_in_j=0\), it also follows that

\[
W=\tfrac12\sigma_{ij}\varepsilon_{ij}=\tfrac12e\,\mathrm{tr}\,\boldsymbol\sigma. \tag{8}
\]

A nonuniform displacement cannot lower this energy. Add a laterally periodic displacement \(\mathbf v\), which may continue into the substrate. The term linear in \(\mathbf v\) is \(\int\sigma_{ij}\partial_jv_i\,dV\) over the film. As \(\boldsymbol\sigma\) is uniform, this is a surface integral: the side faces cancel by periodicity, and the top face and interface vanish because \(\boldsymbol\sigma\mathbf n=0\). The quadratic remainder is nonnegative. The argument covers displacements, not transport of material that changes the film's shape.

### Explicit dependence on orientation

Contracting (4) with \(n_jn_l\) gives

\[
\mathbf G=\mathbf D+g\,\mathbf n\otimes\mathbf n,\quad \mathbf D=\mathrm{diag}(C_{44}+Hn_i^2),\quad g=C_{12}+C_{44}. \tag{9}
\]

To find \(r=\mathbf n\cdot\mathbf G^{-1}\mathbf n\), solve \(\mathbf G\mathbf y=\mathbf n\). Since \(r=\mathbf n\cdot\mathbf y\), (9) gives \(\mathbf y=(1-gr)\mathbf D^{-1}\mathbf n\). Projection on \(\mathbf n\) gives \(r=(1-gr)s\), or \(r=s/(1+gs)\), with \(s=\sum_in_i^2/(C_{44}+Hn_i^2)\). Over the common denominator \(\Delta=\det\mathbf D\), \(s=N/\Delta\), where

\[
\begin{aligned}
N&=C_{44}^2+2C_{44}Hp+3H^2q,\\
\Delta&=C_{44}^3+C_{44}^2H+C_{44}H^2p+H^3q.
\end{aligned} \tag{10}
\]

Therefore

\[
\mathbf n\cdot\mathbf G^{-1}\mathbf n=\frac{N}{\Delta+gN},\qquad \det\mathbf G=\Delta+gN. \tag{11}
\]

The second relation is the determinant of a diagonal matrix plus a rank-one term, \(\Delta(1+gs)\). If some \(C_{44}+Hn_i^2\) vanishes, \(\mathbf D^{-1}\) does not exist, but (11) still holds by continuity because \(\det\mathbf G>0\).

For (001), \(p=q=0\) and (11) gives \(1/C_{11}\). For (110) and (111), \(\mathbf n\) is an eigenvector of \(\mathbf G\), with eigenvalues \((C_{11}+C_{12}+2C_{44})/2\) and \((K+4C_{44})/3\). In particular,

\[
W(001)=e^2K\frac{C_{11}-C_{12}}{C_{11}},\qquad W(111)=\frac{6e^2KC_{44}}{K+4C_{44}}. \tag{12}
\]

An isotropic crystal has \(H=0\), so \(\mathbf G\mathbf n=C_{11}\mathbf n\) and all orientations share the first value. In the opposite limit of a nearly incompressible crystal, \(K\to\infty\) at fixed shear constants, \(C_{11}\to K/3\). The energies tend to \(3e^2(C_{11}-C_{12})\) and \(6e^2C_{44}\), and the ratio of the second to the first is the anisotropy ratio \(2C_{44}/(C_{11}-C_{12})\). The film then keeps its volume, and each of these two orientations probes one shear constant.

### The softest and stiffest orientations

From (7) and (11), \(W(\mathbf n)-W(001)=e^2K^2(\det\mathbf G-C_{11}N)/(2C_{11}\det\mathbf G)\). Because \(C_{11}-g=C_{44}+H\), the bracket is \(\Delta-(C_{44}+H)N\). On inserting (10), the terms free of \(p\) and \(q\) cancel and

\[
W(\mathbf n)-W(001)=-\frac{e^2K^2HB}{2C_{11}\det\mathbf G}, \tag{13}
\]
\[
B=C_{44}(C_{11}-C_{12})\,p+H(3C_{44}+2H)\,q. \tag{14}
\]

If \(q>0\), then \(p/q=\sum_i n_i^{-2}\ge9\), by the Cauchy–Schwarz inequality with \(\sum_in_i^2=1\). If \(q=0\), \(p\ge9q\) is evident. Put \(t=C_{11}-C_{12}\), so that \(H=t-2C_{44}\). Then \(H(3C_{44}+2H)=2t^2-5tC_{44}+2C_{44}^2\), and

\[
B\ge q\left(9tC_{44}+2t^2-5tC_{44}+2C_{44}^2\right)=2q(t+C_{44})^2\ge0. \tag{15}
\]

Thus (001) has the lowest energy when \(H<0\) and the highest when \(H>0\).

The other extreme is (111). For \(H<0\), the Cauchy–Schwarz inequality gives \(\mathbf n\cdot\mathbf G^{-1}\mathbf n\ge1/(\mathbf n\cdot\mathbf G\mathbf n)\). From (9), using \(\sum_in_i^4=1-2p\),

\[
\mathbf n\cdot\mathbf G\mathbf n=C_{11}-2Hp. \tag{16}
\]

Since \(\sum_in_i^4\ge p\), one has \(p\le\frac13\), reached at (111). There (16) is largest and the inequality is an equality, so \(W\) is largest. For \(H>0\), the function \(x/(C_{44}+Hx)\) is concave for \(x\ge0\), so \(s\) is largest when all \(n_i^2=\frac13\). As \(r=s/(1+gs)\) rises with \(s\), \(W\) is then smallest at (111). For every stable cubic crystal with \(H\ne0\), (001) and (111) are therefore the two extremes at fixed \(e\).

### A SiGe film on silicon

Take \(C_{11},C_{12},C_{44}=155,60,75\) GPa, \(e=-1\%\) and thickness \(h=8\) nm. These are rough typical values for a silicon-rich SiGe film, about a quarter germanium, on silicon. They give \(K=275\) GPa and \(H=-55\) GPa, so (001) must be softest and (111) stiffest. From (12),

\[
W(001)=10^{-4}\times275\times\frac{95}{155}\ \text{GPa}=16.9\ \text{MJ/m}^3. \tag{17}
\]

With a lattice parameter of 0.55 nm and eight atoms per cubic cell, this is 2.19 meV per atom.

For (113), \(p=19/121=0.157\) and \(q=9/1331=0.00676\). Equation (11) gives \(\mathbf n\cdot\mathbf G^{-1}\mathbf n=5.94\ \text{TPa}^{-1}\), and (7) gives 18.8 MJ/m³. The same steps give 20.5 MJ/m³ for (110) and 21.5 MJ/m³ for (111). At equal strain, thickness and elastic constants, the (111) film stores 28% more energy than the (001) film: 0.172 against 0.135 J/m².

The normal strain is \(e+\mathbf a\cdot\mathbf n=e(1-K\,\mathbf n\cdot\mathbf G^{-1}\mathbf n)\). It is \(+0.77\%\) for (001) and \(+0.43\%\) for (111): the stiffer orientation expands less along its normal and recovers less energy.

On (113), \(\mathbf n\) is not an eigenvector of \(\mathbf G\), so \(\mathbf a\) has a tangential part. Lattice planes parallel to the interface slide over one another, and rows along the normal lean by 4.0 mrad. If the lean is forbidden by setting \(\mathbf a=\alpha\mathbf n\), minimizing (5) over \(\alpha\) gives \(\frac12e^2K[3-K/(\mathbf n\cdot\mathbf G\mathbf n)]=19.3\) MJ/m³, which is 2.6% above the relaxed value. The principal in-plane stresses on (113) are \(-1.95\) and \(-1.81\) GPa. Equal strains do not imply equal stresses, but by (8) the sum still gives the energy: \(\frac12(-0.01)(-3.76)\ \text{GPa}=18.8\) MJ/m³.

### What the linear model leaves out

**Finite strain.** The in-plane Lagrangian strain is \(e+e^2/2\), and the energy gains a cubic part. With strains \(\eta_1,\eta_2,\eta_3\) along the cubic axes and engineering shears \(\eta_4,\eta_5,\eta_6\), it is

\[
\begin{aligned}
W_3={}&\tfrac16C_{111}(\eta_1^3+\eta_2^3+\eta_3^3)+C_{123}\eta_1\eta_2\eta_3+C_{456}\eta_4\eta_5\eta_6\\
&+\tfrac12C_{112}[\eta_1^2(\eta_2+\eta_3)+\eta_2^2(\eta_1+\eta_3)+\eta_3^2(\eta_1+\eta_2)]\\
&+\tfrac12C_{144}(\eta_1\eta_4^2+\eta_2\eta_5^2+\eta_3\eta_6^2)\\
&+\tfrac12C_{155}[\eta_4^2(\eta_2+\eta_3)+\eta_5^2(\eta_1+\eta_3)+\eta_6^2(\eta_1+\eta_2)].
\end{aligned} \tag{18}
\]

Rough silicon-like constants are \(C_{111},C_{112},C_{123}=-800,-450,-60\) GPa and \(C_{144},C_{155},C_{456}=10,-300,-60\) GPa. Numerical minimization over the three free strains, started from the linear solution, raises \(W\) by about 2% for both (001) and (111).

**Temperature.** Let \(e=-1\%\) hold at room temperature, and let the film's expansion coefficient exceed the substrate's by roughly \(10^{-6}\ \text{K}^{-1}\). At a growth temperature 600 K higher, \(e=-1.06\%\) and \(W\) is larger by \(1.06^2-1=12\%\). A rough softening of all elastic constants by \(8\times10^{-5}\) per kelvin takes back about 5%.

**Surface stress.** An isotropic surface stress of order 1 N/m does work against the strain in both in-plane directions, of total magnitude \(2\times1\times0.01=0.02\) J/m², about 15% of the (001) film energy. This share grows as \(1/h\) in thinner films.

**A finite wafer.** Let the film be a fraction \(f\) of the total thickness, with equal biaxial moduli, and measure height \(z\) from 0 to 1. Stretching and bending remove from the misfit profile its least-squares fit by \(1\) and \(\sqrt{12}(z-\frac12)\), which are orthonormal. The profile is 1 in the film and 0 below, so its projections are \(f\) and \(\sqrt3f(1-f)\). The released fraction of the energy is

\[
\frac{f^2+3f^2(1-f)^2}{f}=f+3f(1-f)^2\simeq4f. \tag{19}
\]

For a 0.7 mm wafer this is 0.005%, which is negligible.

**Dislocations.** On (001), a dilute array of misfit dislocations with spacing \(P\) relieves a strain \(b\cos\lambda/P\) in one direction, where \(b\) is the Burgers vector's length and \(\lambda\) its angle to that direction. The stress is \(M|e|\) in magnitude, so each unit length of line releases \(M|e|hb\cos\lambda\). Setting this equal to the isotropic line energy, with outer cutoff \(h\) and a rough core term of 1, gives the critical thickness \(h_c\):

\[
M|e|h_cb\cos\lambda=\frac{\mu b^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\left[\ln\frac{h_c}{b}+1\right]. \tag{20}
\]

Here \(\theta\) is the angle between line and Burgers vector. Take \(\lambda=\theta=60^\circ\), \(b=0.55/\sqrt2=0.389\) nm and \(M=W(001)/e^2=169\) GPa. The averaged shear modulus is \(\mu=(C_{11}-C_{12}+3C_{44})/5=64\) GPa, and \(\nu=(K-2\mu)/[2(K+\mu)]=0.22\). The numerical root is \(h_c\approx13\) nm, so the 8 nm (001) film lies below this estimated limit for \(60^\circ\) dislocations, which can glide in from the surface or from threading lines. Pure edge (Lomer) lines, with \(\lambda=0\) and \(\theta=90^\circ\), give about 5.5 nm from the same balance, but they cannot glide on \(\{111\}\) planes and must form by climb or reaction. With the stress and slip geometry of the other orientations, the release per unit length becomes \(h|\mathbf b\cdot\boldsymbol\sigma\mathbf m|\), with \(\mathbf m\) the in-plane unit normal to the line. For perfect \(60^\circ\) dislocations gliding on \(\{111\}\) planes inclined to the interface, the balance gives about 7 nm for (110), 6 nm for (113) and 19 nm for (111). On (111), a \(60^\circ\) dislocation with its Burgers vector in the interface plane meets the balance already at about 4.4 nm, although the film stress exerts no glide force in that plane. These estimates are sensitive to the core term: values of 0 and 2 in place of 1 give about 9 and 16 nm for (001), which leaves the 8 nm film below its limit for \(60^\circ\) lines. For (110) and (113) a core term of 2 raises the limits to 9.5 and 8.2 nm, so the estimate does not settle whether 8 nm films on these orientations exceed them.

For real SiGe layers of this composition, the assumed misfit and elastic constants are typical. Coherence is the assumption most open to failure as layers thicken, although slow dislocation formation can preserve it beyond \(h_c\). If dislocations relieved half the misfit equally in all in-plane directions, the remaining coherent strain energy would fall to a quarter, a far larger change than the other corrections above. Equation (7) can therefore be used to compare the strain energy stored inside such layers on different orientations when the residual strain is known and equibiaxial. A comparison of total energies in thin films also needs the surface terms: at 8 nm and \(e=-1\%\), a surface stress about 0.8 N/m more tensile on (113) than on (001) would cancel the difference in film energy between them.
